**Clustered breakdown: shared and independent defect densities**

The program tests the survival law \(S=(1+h/\alpha)^{-\alpha}\), with \(h=AD_0(t/\tau)^\beta\), where \(A\) is device area, \(D_0\) the mean density of weak sites, \(\alpha\) the gamma shape, and \(\tau\) and \(\beta\) the time scale and slope of one site. It asserts the Poisson site sum, the gamma average, the mean density of survivors, the Weibull-plot slope and the large-area exponent against explicit sums, numerical averages and finite differences. The law holds for \(t\ll\tau\); within it, root finding confirms that time at a fixed failed fraction scales as \(A^{-1/\beta}\) when the density is shared within a device. A simulation of individual site lifetimes in groups of four units gives survivals of 0.251 for shared and 0.171 for independent densities, against formula values of 0.251 and 0.168. For a 10,000 µm² capacitor after 100 s, the output shows a survival of 0.066 with shared density and 0.0031 from the Poisson law at the mean density. The last part of the output applies neglected effects one at a time; for the example inputs, the largest change comes from a percolation hazard cubic in a gamma-distributed trap density, which raises survival to 0.41.

## Verification by program

```python
"""Clustered dielectric breakdown: Poisson weak sites with gamma density.

Result under test: S = (1 + h/alpha)^(-alpha), h = A*D0*(t/tau)^beta.
S: probability of no breakdown by time t; A: device area;
D0: mean areal density of weak sites; alpha: gamma shape;
tau, beta: Weibull time scale and slope of one site.
The density is shared within a device and varies between devices.
At fixed t and large A, S falls as A^(-alpha), not exponentially.
At fixed failed fraction, time still scales as A^(-1/beta),
provided t is far below tau.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import gammaln
from scipy.stats import poisson

# Example inputs: micrometres, seconds, volts, kelvin
beta, alpha = 1.2, 2.0
tau = 5.0e4
mean_density = 1.0
small_area, large_area = 100.0, 1.0e4
area_ratio = large_area / small_area
read_time = 100.0
stress_voltage, voltage_power = 2.0, 40.0
temperature, activation_ev = 398.15, 0.7
leakage_density, series_resistance = 1.0, 50.0  # A/cm2, ohm
correlation_length = 1000.0
field_spread = 0.005
trapping_loss = 0.020
temperature_error = 1.0
path_traps = 3

log_factor = np.linspace(-40.0, 6.0, 20001)
density_factor = np.exp(log_factor)
log_step = log_factor[1] - log_factor[0]


def gamma_average(values, shape=alpha):
    """Numerical mean over a gamma factor of unit mean."""
    log_weight = (shape * np.log(shape) + shape * log_factor
                  - shape * density_factor - gammaln(shape))
    return np.sum(np.exp(log_weight) * values) * log_step


def mean_hazard(time, area):
    return area * mean_density * (time / tau) ** beta


def numeric_survival(hazard, shape=alpha):
    return gamma_average(np.exp(-hazard * density_factor), shape)


def clustered(hazard, shape=alpha):
    return (1 + hazard / shape) ** (-shape)


def numeric_weibit(hazard):
    return np.log(-np.log(numeric_survival(hazard)))


def numeric_slope(hazard):
    step = 1e-3
    upper = numeric_weibit(hazard * np.exp(beta * step))
    lower = numeric_weibit(hazard * np.exp(-beta * step))
    return (upper - lower) / (2 * step)


def slope_formula(hazard):
    y = hazard / alpha
    return beta * y / ((1 + y) * np.log1p(y))


def characteristic_time(area):
    return tau * (area * mean_density) ** (-1 / beta)


def quantile(failed, area):
    bracket = alpha * ((1 - failed) ** (-1 / alpha) - 1)
    return characteristic_time(area) * bracket ** (1 / beta)


def numeric_quantile(failed, area, copies=1):
    """Time when the first of `copies` independent devices reaches `failed`."""
    def excess(log_time):
        hazard = mean_hazard(np.exp(log_time), area)
        return numeric_survival(hazard) ** copies - (1 - failed)
    return np.exp(brentq(excess, np.log(1e-6), np.log(1e7),
                         xtol=1e-12))


# Poisson law from an explicit sum over the number of sites
site_numbers = np.arange(0, 400)
for site_mean, fail_probability in [(3.0, 0.4), (100.0, 0.03)]:
    explicit = np.sum(poisson.pmf(site_numbers, site_mean)
                      * (1 - fail_probability) ** site_numbers)
    assert abs(explicit - np.exp(-site_mean * fail_probability)) < 1e-10

# Gamma average, Weibull limit and density of survivors
for shape in (0.5, 2.0, 7.3):
    for hazard in (0.01, 1.0, 30.0):
        direct = numeric_survival(hazard, shape)
        assert abs(direct / clustered(hazard, shape) - 1) < 1e-6
        survivor_mean = gamma_average(
            density_factor * np.exp(-hazard * density_factor),
            shape) / direct
        assert abs(survivor_mean * (1 + hazard / shape) - 1) < 1e-6
assert abs(numeric_survival(1.0, 2000.0) - np.exp(-1)) < 2e-4

# Slope on the Weibull plot and its limits
for hazard in (0.02, 1.0, 50.0, 1e5):
    assert abs(numeric_slope(hazard) - slope_formula(hazard)) < 1e-5
assert abs(numeric_slope(0.02) - beta * (1 - 0.02 / (2 * alpha))) < 6e-5
late_ratio = numeric_slope(1e5) * np.log(1e5 / alpha) / beta
assert abs(late_ratio - 1) < 1e-4
hazard_63 = alpha * (np.exp(1 / alpha) - 1)
slope_63 = beta * alpha * (1 - np.exp(-1 / alpha))
assert abs(numeric_slope(hazard_63) - slope_63) < 1e-5

# Large area at fixed time
step = 1e-3
area_exponent = np.log(numeric_survival(1e5 * np.exp(step))
                       / numeric_survival(1e5 * np.exp(-step))) / (2 * step)
assert abs(area_exponent + alpha) < 1e-3
assert abs(numeric_weibit(1e5)
           - np.log(alpha * np.log(1e5 / alpha))) < 1e-5
middle_exponent = np.log(numeric_survival(3 * np.exp(step))
                         / numeric_survival(3 * np.exp(-step))) / (2 * step)
assert abs(middle_exponent + 3 / (1 + 3 / alpha)) < 1e-5

# Fixed failed fraction: roots of the numerical average
for failed in (1e-4, 0.5, 0.9):
    root_small = numeric_quantile(failed, small_area)
    root_large = numeric_quantile(failed, large_area)
    assert abs(root_small / quantile(failed, small_area) - 1) < 1e-7
    assert abs(root_small / root_large / area_ratio ** (1 / beta) - 1) < 1e-7

# Many independent blocks: leading correction to the Weibull law
blocks = 1000
block_survival = numeric_survival(1.0 / blocks) ** blocks
correction = blocks * (block_survival / np.exp(-1.0) - 1)
assert abs(correction * 2 * alpha - 1) < 0.01

# Site-by-site simulation: shared against independent densities
rng = np.random.default_rng(24681)
group_size, group_count = 4, 10000
unit_count = group_size * group_count


def first_breakdowns(factors):
    counts = rng.poisson(small_area * mean_density * factors)
    owners = np.repeat(np.arange(unit_count), counts)
    lifetimes = tau * rng.weibull(beta, owners.size)
    first = np.full(unit_count, np.inf)
    np.minimum.at(first, owners, lifetimes)
    return first


def z_score(observed, predicted, number):
    return abs(observed - predicted) / np.sqrt(
        predicted * (1 - predicted) / number)


independent_first = first_breakdowns(
    rng.gamma(alpha, 1 / alpha, unit_count))
shared_first = first_breakdowns(np.repeat(
    rng.gamma(alpha, 1 / alpha, group_count), group_size))
for time in (300.0, 1000.0, 3000.0, 10000.0):
    site_probability = -np.expm1(-(time / tau) ** beta)
    predicted = clustered(small_area * mean_density * site_probability)
    observed = np.mean(independent_first > time)
    assert z_score(observed, predicted, unit_count) < 4.5
test_time = characteristic_time(small_area) * 0.5 ** (1 / beta)
unit_hazard = small_area * mean_density * -np.expm1(
    -(test_time / tau) ** beta)
shared_prediction = clustered(group_size * unit_hazard)
independent_prediction = clustered(unit_hazard) ** group_size
shared_observed = np.mean(
    shared_first.reshape(-1, group_size).min(axis=1) > test_time)
independent_observed = np.mean(
    independent_first.reshape(-1, group_size).min(axis=1) > test_time)
assert z_score(shared_observed, shared_prediction, group_count) < 4.5
assert z_score(independent_observed, independent_prediction,
               group_count) < 4.5
assert z_score(shared_observed, independent_prediction, group_count) > 10
assert shared_prediction > independent_prediction

# Worked example
eta_small = characteristic_time(small_area)
eta_large = characteristic_time(large_area)
hazard_small = mean_hazard(read_time, small_area)
hazard_large = mean_hazard(read_time, large_area)
survival_large = clustered(hazard_large)
t63_small = quantile(1 - np.exp(-1), small_area)
t63_large = quantile(1 - np.exp(-1), large_area)
line_t63_large = t63_small * area_ratio ** (-1 / slope_63)
low_fraction = 1e-4
true_low = quantile(low_fraction, small_area)
line_low = t63_small * (-np.log1p(-low_fraction)) ** (1 / slope_63)
t90_shared = quantile(0.9, large_area)
t90_link = numeric_quantile(0.9, small_area, int(area_ratio))

# Neglected effects, each applied alone to the large capacitor
site_probability = -np.expm1(-(read_time / tau) ** beta)
saturated = clustered(large_area * mean_density * site_probability)

side = np.sqrt(large_area)
nodes, weights = np.polynomial.legendre.leggauss(80)
nodes, weights = (nodes + 1) / 2, weights / 2
x, y = np.meshgrid(nodes, nodes)
pair_weight = 4 * (1 - x) * (1 - y) * np.outer(weights, weights)
variance_ratio = np.sum(pair_weight * np.exp(
    -side * np.hypot(x, y) / correlation_length))
cells = (np.arange(30) + 0.5) / 30 * side
cell_x, cell_y = [c.ravel() for c in np.meshgrid(cells, cells)]
distances = np.hypot(cell_x[:, None] - cell_x, cell_y[:, None] - cell_y)
assert abs(np.mean(np.exp(-distances / correlation_length))
           - variance_ratio) < 1e-3
effective_shape = alpha / variance_ratio
correlated = clustered(hazard_large, effective_shape)

normal = np.linspace(-9, 9, 4001)
normal_weight = np.exp(-normal ** 2 / 2)
normal_weight /= normal_weight.sum()
log_variance = np.log(1 + 1 / alpha)
lognormal_factor = np.exp(np.sqrt(log_variance) * normal
                          - log_variance / 2)
assert abs(np.sum(normal_weight * lognormal_factor) - 1) < 1e-8
lognormal = np.sum(normal_weight * np.exp(
    -hazard_large * lognormal_factor))

trap_factor = density_factor ** path_traps
trap_factor = trap_factor / gamma_average(trap_factor)
percolation = gamma_average(np.exp(-hazard_large * trap_factor))

field_hazard = hazard_large * np.exp(
    beta * voltage_power * field_spread * normal)
field_varied = np.sum(normal_weight * clustered(field_hazard))


def voltage_time_factor(loss):
    return (stress_voltage / (stress_voltage - loss)) ** voltage_power


def slowed_survival(time_factor):
    return clustered(hazard_large / time_factor ** beta)


square_micron_in_cm2 = (constants.micro / constants.centi) ** 2
resistive_loss = (leakage_density * large_area * square_micron_in_cm2
                  * series_resistance)
resistive_factor = voltage_time_factor(resistive_loss)
trapping_factor = voltage_time_factor(trapping_loss)
boltzmann_ev = constants.k / constants.e
thermal_factor = np.exp(activation_ev / boltzmann_ev * (
    1 / (temperature - temperature_error) - 1 / temperature))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("site Weibull slope beta", beta)
show("gamma shape alpha", alpha)
show("site time scale tau", tau, "s")
show("mean site density D0", mean_density, "per um2")
show("small area", small_area, "um2")
show("large area", large_area, "um2", 5)
show("stress voltage", stress_voltage, "V")
show("temperature", temperature, "K", 5)
show("eta, small", eta_small, "s")
show("eta, large", eta_large, "s")
show("read time", read_time, "s")
show("mean hazard h, small", hazard_small)
show("mean hazard h, large", hazard_large)
show("survival, small", clustered(hazard_small))
show("survival, large, shared density", survival_large)
show("survival, large, Poisson", np.exp(-hazard_large))
for number in (10, 100):
    show(f"survival, large, {number} independent blocks",
         clustered(hazard_large / number) ** number)
show("survivor density / D0, large", 1 / (1 + hazard_large / alpha))
show("Weibull-plot slope, large, read time", slope_formula(hazard_large))
show("Weibull-plot slope at 63.2% failed", slope_63)
show("time to 63.2% failed, small", t63_small, "s")
show("time to 63.2% failed, large", t63_large, "s")
show("same, large, from tangent slope", line_t63_large, "s")
show("area-scaling error factor", t63_large / line_t63_large)
show("time to 1e-4 failed, small", true_low, "s")
show("same, tangent extrapolation", line_low, "s")
show("extrapolation error factor", true_low / line_low)
show("time to 90% failed, large, shared", t90_shared, "s")
show("same, first of 100 independent small devices", t90_link, "s")
show("area exponent of S at h=1e5", area_exponent)
show("simulated S, 4 units, shared", shared_observed)
show("formula S, 4 units, shared", shared_prediction)
show("simulated S, 4 units, independent", independent_observed)
show("formula S, 4 units, independent", independent_prediction)
print("Neglected effects: survival of large capacitor at read time")
show("site saturation", saturated, digits=5)
show("density correlation length", correlation_length, "um")
show("effective alpha, finite correlation", effective_shape)
show("finite correlation, gamma approximation", correlated)
show("lognormal density, same mean and variance", lognormal)
show("traps per percolation path", path_traps)
show("percolation hazard, gamma trap density", percolation)
show("relative field spread", 100 * field_spread, "%")
show("field spread between devices", field_varied)
show("voltage acceleration power", voltage_power)
show("leakage density", leakage_density, "A/cm2")
show("series resistance", series_resistance, "ohm")
show("resistive voltage loss", resistive_loss / constants.milli, "mV")
show("lifetime factor, resistive loss", resistive_factor)
show("resistive loss", slowed_survival(resistive_factor))
show("trapping voltage loss", trapping_loss / constants.milli, "mV")
show("lifetime factor, trapping", trapping_factor)
show("charge trapping", slowed_survival(trapping_factor))
show("activation energy", activation_ev, "eV")
show("temperature error, cooler", temperature_error, "K")
show("lifetime factor, temperature error", thermal_factor)
show("temperature error", slowed_survival(thermal_factor))
print("verified")
```

It prints:

```
site Weibull slope beta: 1.2
gamma shape alpha: 2
site time scale tau: 5e+04 s
mean site density D0: 1 per um2
small area: 100 um2
large area: 10000 um2
stress voltage: 2 V
temperature: 398.15 K
eta, small: 1077 s
eta, large: 23.21 s
read time: 100 s
mean hazard h, small: 0.05771
mean hazard h, large: 5.771
survival, small: 0.9447
survival, large, shared density: 0.06624
survival, large, Poisson: 0.003117
survival, large, 10 independent blocks: 0.006281
survival, large, 100 independent blocks: 0.003383
survivor density / D0, large: 0.2574
Weibull-plot slope, large, read time: 0.6566
Weibull-plot slope at 63.2% failed: 0.9443
time to 63.2% failed, small: 1338 s
time to 63.2% failed, large: 28.83 s
same, large, from tangent slope: 10.2 s
area-scaling error factor: 2.826
time to 1e-4 failed, small: 0.5 s
same, tangent extrapolation: 0.07776 s
extrapolation error factor: 6.431
time to 90% failed, large, shared: 78.63 s
same, first of 100 independent small devices: 46.73 s
area exponent of S at h=1e5: -2
simulated S, 4 units, shared: 0.2506
formula S, 4 units, shared: 0.2506
simulated S, 4 units, independent: 0.171
formula S, 4 units, independent: 0.1684
Neglected effects: survival of large capacitor at read time
site saturation: 0.06627
density correlation length: 1000 um
effective alpha, finite correlation: 2.106
finite correlation, gamma approximation: 0.06214
lognormal density, same mean and variance: 0.04037
traps per percolation path: 3
percolation hazard, gamma trap density: 0.409
relative field spread: 0.5 %
field spread between devices: 0.0697
voltage acceleration power: 40
leakage density: 1 A/cm2
series resistance: 50 ohm
resistive voltage loss: 5 mV
lifetime factor, resistive loss: 1.105
resistive loss: 0.07896
trapping voltage loss: 20 mV
lifetime factor, trapping: 1.495
charge trapping: 0.1293
activation energy: 0.7 eV
temperature error, cooler: 1 K
lifetime factor, temperature error: 1.053
temperature error: 0.07254
verified
```
